\section*{Comment on assigning one oxygen-vacancy energy to polar hafnia}

\section{The argument under review}

The argument concerns a memory capacitor with a 10 nm film of polar hafnia, space group $Pca2_1$, annealed under reducing conditions. It runs as follows. The film is one phase and oxygen is one element, so removing an oxygen atom costs one energy $E_{\mathrm V}$. A supercell calculation at any convenient oxygen site supplies it. If two sites give different values, their mean is the material's value. The vacancy density is then
\begin{equation}
n=N_{\mathrm O}\,e^{-E_{\mathrm V}/kT},
\label{eq:claim}
\end{equation}
with $N_{\mathrm O}$ the density of oxygen sites, and the same $E_{\mathrm V}$ says which charge the vacancies carry.

Three questions decide whether this stands. Are the oxygen sites equivalent by symmetry? If not, how do their energies combine in the density? And can the combined number still tell where the vacancies sit and how they are charged?

\section{Are the oxygen sites equivalent?}

In fractional coordinates the operations of $Pca2_1$, apart from lattice translations, are
\begin{align}
&(x,y,z), && (-x,-y,z+\tfrac12),\nonumber\\
&(x+\tfrac12,-y,z), && (-x+\tfrac12,y,z+\tfrac12).
\end{align}
The second and fourth move every point by half a cell along $z$. The third moves every point by half a cell along $x$. None can return a point to itself, even after adding a lattice translation. Every atom therefore belongs to a set of four distinct equivalent atoms. The 12-atom cell holds eight oxygen atoms, which must form two such sets. No operation of the crystal joins one set to the other.

A concrete structure shows how they differ. I take rounded values, roughly typical of the polar phase: edges 5.2, 5.0 and 5.1 \AA, with Hf at $(0.03,0.27,0.25)$ and oxygen at $(0.36,0.07,0.11)$ and $(0.23,0.54,0.00)$. The first oxygen has three Hf neighbours within 2.17 \AA, and the next Hf is at 3.22 \AA. The second has four within 2.24 \AA, and the next is at 3.97 \AA. The coordination numbers are thus insensitive to where the bond cutoff is placed between these shells. I label the classes $s=3$ and $s=4$.

The electrostatic environments differ too. With formal charges $+4e$ and $-2e$ on rigid ions, and zero average macroscopic field, an Ewald sum gives potentials of 22.6 V on class 3 and 24.5 V on class 4. The four values within each class agree to better than $10^{-7}$ V. Extracting an ion of charge $-2e$ would cost $2\times1.9=3.8$ eV more from class 4 in this rigid picture. That is not a difference of formation energies, because electronic screening, covalency and relaxation are all missing. It shows that the sites are physically distinct. Two inequivalent sites could have equal vacancy energies by accident, but symmetry does not require it, so each must be calculated.

\section{What energy belongs to one site?}

Let $q=0,1,2$ be the vacancy charge in units of $e$. Creating the vacancy sends one oxygen atom to a reservoir and $q$ electrons to the Fermi level. Measure the Fermi level $E_F$ from the valence-band edge, and the oxygen chemical potential $\Delta\mu_{\mathrm O}$ from half the energy of an O$_2$ molecule. Then
\begin{equation}
E_s^q=E_s^q(0)+qE_F+\Delta\mu_{\mathrm O},
\label{eq:formation}
\end{equation}
where $E_s^q(0)$ is the value at $E_F=\Delta\mu_{\mathrm O}=0$. Both reservoir terms enter with a plus sign because both kinds of particle leave the crystal. Even a single site thus has no universal energy. At equal charge, however,
\begin{equation}
E_3^q-E_4^q=E_3^q(0)-E_4^q(0),
\end{equation}
so no choice of reservoirs removes the difference between the sites.

For the example I choose round model parameters in the regime of hafnia. They are neither computed nor measured. In eV,
\begin{align}
E_3^{0,1,2}(0)&=6.5,\;2.7,\;-1.3,\nonumber\\
E_4^{0,1,2}(0)&=6.4,\;3.0,\;-0.6.
\label{eq:inputs}
\end{align}
The neutral vacancy prefers class 4 by 0.1 eV and the doubly charged one prefers class 3 by 0.7 eV. The charges 0 and 2 have equal energy when $E_F=[E_s^0(0)-E_s^2(0)]/2$, which is 3.9 eV for class 3 and 3.5 eV for class 4. At each of these levels the singly charged state lies 0.1 eV higher, so it is never the lowest state of either site.

\section{How do the two energies combine?}

\subsection{Open reservoirs}

Assume that vacancies do not interact, that they equilibrate between sites, and that the $E_s^q$ do not depend on temperature. An oxygen site is either filled, with weight 1, or vacant in charge state $q$, with weight $g_qe^{-E_s^q/kT}$. The spin degeneracies are $g_0=g_2=1$ for paired electrons and $g_1=2$ for one unpaired electron. Define
\begin{equation}
w_s=\sum_q g_q e^{-E_s^q/kT}.
\label{eq:w}
\end{equation}
The sum over all states of the site is $1+w_s$, and the vacant states contribute $w_s$. The probability of finding a vacancy is therefore
\begin{equation}
\theta_s=\frac{w_s}{1+w_s}\simeq w_s\qquad(w_s\ll1).
\end{equation}
With $N_1$ the site density of one class, equal for both since each has four sites per cell,
\begin{equation}
n=n_3+n_4=N_1(w_3+w_4),\qquad f_s=\frac{n_s}{n}=\frac{w_s}{w_3+w_4}.
\label{eq:fractions}
\end{equation}
What adds is the Boltzmann weights, not the energies.

\subsection{Fixed vacancy content}

One might object that in a real film the number of vacancies is set by processing or by dopants, so that formation energies no longer matter. Take $M$ vacancies of one charge state, with $N$ sites in each class, and let $m$ of them lie on class 4. The probability of $m$ is
\begin{equation}
P(m)\propto\binom{N}{m}\binom{N}{M-m}e^{-[mE_4+(M-m)E_3]/kT}.
\end{equation}
For $M\ll N$ the binomials become $N^m/m!$ and $N^{M-m}/(M-m)!$. Their product is $N^M/[m!(M-m)!]$, and $N^M$ does not depend on $m$. Hence
\begin{equation}
P(m)\propto\frac{M!}{m!(M-m)!}\left(e^{-E_4/kT}\right)^m\left(e^{-E_3/kT}\right)^{M-m}.
\end{equation}
This is a binomial distribution whose mean fraction on class 4 is
\begin{equation}
f_4=\frac{1}{1+e^{-(E_3-E_4)/kT}}.
\label{eq:two}
\end{equation}
Fixing the content removes the common energy but keeps the difference. For $N=4000$, $M=4$, a neutral splitting of 0.1 eV and $T=900$ K, direct counting of arrangements gives 0.784, as does Eq.~(\ref{eq:two}).

\section{Can one effective number be rescued?}

For the total density, yes, if its meaning is stated. Write $w_s=e^{-G_s/kT}$, so that $G_s=-kT\ln w_s$ is the free energy of a vacancy on class $s$, including its charge states. Let $\bar G=(G_3+G_4)/2$ and $\delta=G_3-G_4$, so that $G_3=\bar G+\delta/2$ and $G_4=\bar G-\delta/2$. Then
\begin{align}
\frac{w_3+w_4}{2}
&=e^{-\bar G/kT}\,\frac{e^{-\delta/2kT}+e^{\delta/2kT}}{2}\nonumber\\
&=e^{-\bar G/kT}\cosh\frac{\delta}{2kT}.
\end{align}
Since $N_{\mathrm O}=2N_1$, the density takes the form of Eq.~(\ref{eq:claim}) when $E_{\mathrm V}$ is replaced by
\begin{equation}
G_{\mathrm{eff}}=-kT\ln\frac{w_3+w_4}{2}
=\bar G-kT\ln\cosh\frac{\delta}{2kT}.
\label{eq:geff}
\end{equation}

Two limits show what this means. If $|\delta|\ll kT$, then $\ln\cosh x\simeq x^2/2$ gives $G_{\mathrm{eff}}\simeq\bar G-\delta^2/(8kT)$, and the mean is a fair approximation. If $|\delta|\gg kT$, then $\cosh x\simeq e^{|x|}/2$ gives
\begin{equation}
G_{\mathrm{eff}}\simeq\bar G-\frac{|\delta|}{2}+kT\ln2=G_<+kT\ln2,
\end{equation}
where $G_<$ is the lower of $G_3$ and $G_4$. The term $kT\ln2$ records that half of the oxygen sites are effectively unavailable.

The shortcuts can now be judged. Using $\bar G$ underestimates the density by the factor $\cosh(\delta/2kT)$, which grows without bound as the splitting increases. Using $G_<$ for all oxygen sites is safer: $(w_3+w_4)/2$ lies between half the larger weight and the whole of it, so the density is overestimated by at most a factor of two.

An Arrhenius plot yields yet another number. With $\beta=1/kT$, and with $E_F$ and $\Delta\mu_{\mathrm O}$ held fixed,
\begin{align}
H_{\mathrm{eff}}&=-\frac{d\ln n}{d\beta}
=\frac{\sum_{s,q}g_qE_s^qe^{-\beta E_s^q}}{w_3+w_4}\nonumber\\
&=\sum_{s,q}p_{sq}E_s^q,\qquad
p_{sq}=\frac{g_qe^{-\beta E_s^q}}{w_3+w_4}.
\end{align}
To relate it to $G_{\mathrm{eff}}$, take the logarithm of $p_{sq}$ and multiply by $kT$:
\begin{equation}
-kT\ln(w_3+w_4)=E_s^q+kT\ln(p_{sq}/g_q).
\end{equation}
The left side is the same for every state. Averaging with the weights $p_{sq}$ and adding $kT\ln2$ gives
\begin{equation}
G_{\mathrm{eff}}=H_{\mathrm{eff}}+kT\Big[\ln2+\sum_{s,q}p_{sq}\ln\frac{p_{sq}}{g_q}\Big].
\end{equation}
The slope and the effective free energy thus differ by an entropy term. If the oxygen pressure is held fixed instead of $\Delta\mu_{\mathrm O}$, the slope gains the term $-T\,(\partial\Delta\mu_{\mathrm O}/\partial T)_p$. Since $\Delta\mu_{\mathrm O}$ starts from zero at $T=0$ and falls roughly in proportion to $T$ at fixed pressure, this term is close to $-\Delta\mu_{\mathrm O}$. For the value of $-5.0$ eV used below it is about 5 eV and dominates the slope.

\section{Which site wins?}

Each $E_s^q$ rises by $q\,dE_F$ when the Fermi level rises by $dE_F$. Differentiating Eq.~(\ref{eq:w}) gives
\begin{equation}
\frac{d\ln w_s}{dE_F}=-\frac{1}{kT}\,\frac{\sum_q q\,g_qe^{-E_s^q/kT}}{w_s}=-\frac{\bar q_s}{kT},
\end{equation}
where $\bar q_s$ is the mean charge of a vacancy on class $s$. Subtracting the two classes,
\begin{equation}
\frac{d}{dE_F}\ln\frac{w_3}{w_4}=-\frac{\bar q_3-\bar q_4}{kT}.
\label{eq:slope}
\end{equation}
The class with the more positive vacancies loses share as $E_F$ rises. For the parameters (\ref{eq:inputs}) at 900 K, $\bar q_3>\bar q_4$ at all 31 levels sampled evenly between 3.0 and 4.5 eV. The preference changes from class 3 to class 4 at $E_F=3.875$ eV.

The lowest energies alone would put the change at 3.85 eV, where $E_3^2=E_4^0$. The small shift has a definite origin. At 3.85 eV and $\Delta\mu_{\mathrm O}=-5.0$ eV, class 3 has states at 1.40, 1.50 and 1.55 eV, all within about $2kT$ of one another. Class 4 has one at 1.40 eV and the others at least 0.45 eV higher. The additional accessible charge states favour class 3, so $E_F$ must rise further before the weights are equal.

\section{The capacitor at two Fermi levels}

Take $T=900$ K, so $kT=0.0776$ eV, and $\Delta\mu_{\mathrm O}=-5.0$ eV. The cell volume gives $N_1=3.02\times10^{22}$ cm$^{-3}$.

\subsection{Fermi level at 3.6 eV}

Equation~(\ref{eq:formation}) gives, for $q=0,1,2$, energies of 1.5, 1.3 and 0.9 eV on class 3, and 1.4, 1.6 and 1.6 eV on class 4. For instance, $E_3^2=-1.3+2(3.6)-5.0=0.9$ eV. The weights are
\begin{align}
w_3&=e^{-0.9/kT}\left(1+2e^{-0.4/kT}+e^{-0.6/kT}\right)\nonumber\\
&\simeq9.2\times10^{-6},\\
w_4&=e^{-1.4/kT}\left(1+2e^{-0.2/kT}+e^{-0.2/kT}\right)\nonumber\\
&\simeq1.8\times10^{-8}.
\end{align}
Multiplying by $N_1$ gives $n_3=2.8\times10^{17}$ and $n_4=5.4\times10^{14}$ cm$^{-3}$, so class 3 holds 99.8\% of the vacancies. The most probable charge is $+2e$ on class 3 but zero on class 4, because $E_F$ lies between the two charge-transition levels. One energy cannot represent both populations.

The site free energies are $G_3=0.899$ and $G_4=1.384$ eV. Their mean would give 0.0875 of the correct density, an underestimate by a factor of 11. The lower value used for all sites gives 2.0 times the correct density. The effective free energy is 0.953 eV, while the Arrhenius slope is 0.906 eV, close to the energy of the dominant state.

\subsection{Fermi level at 4.5 eV}

Now the neutral states are lowest on both classes, at 1.5 and 1.4 eV. The densities are $n_3=1.2\times10^{14}$ and $n_4=4.4\times10^{14}$ cm$^{-3}$, so class 4 holds 78\%. The mean free energy gives 0.82 of the correct density, and the lower one gives 1.57 times it. Here a single number is tolerable for the total, but it still hides that 22\% of the vacancies sit on the other class.

Neutral energies do not depend on $E_F$, so at fixed $\Delta\mu_{\mathrm O}$ the neutral densities are the same in the first case. There too most \emph{neutral} vacancies are on class 4, although most vacancies are on class 3. A probe sensitive only to neutral vacancies would therefore report a site preference opposite to that of the total in the first case.

\section{When do the weights fail?}

\textbf{Uncertain splittings.} Changing the neutral splitting by $-0.1$ or $+0.1$ eV moves the class-4 fraction at 900 K from 0.78 to 0.50 or 0.93. A vibrational entropy difference of one $k$, omitted here, is equivalent to 0.078 eV at this temperature. The neutral preference is therefore fragile. The 0.7 eV preference of the doubly charged vacancy is much less so.

\textbf{Frozen vacancies.} Thermal weights need hops between classes. Take an attempt rate of $10^{13}$ s$^{-1}$ and rough barriers of 0.7 eV for charge $+2e$ and 2.4 eV for neutral vacancies, each for the downhill hop. Detailed balance makes the uphill barriers higher by the site splitting, and the faster downhill hop sets the relaxation time. In 60 s at 900 K these rates give $7\times10^{10}$ and 22 hops, so both charge states can equilibrate between the classes, the neutral one with little margin. Equilibrium of the total density with the electrodes demands more. A random walk of 22 hops of about 2.5 \AA\ typically covers only about 1 nm, so vacancies that move only while neutral would not equilibrate across a 10 nm film in this time. The total density found at $E_F=4.5$ eV is therefore an equilibrium reference, not a prediction for a 60 s anneal. At 300 K the waiting times are 0.06 s and $2\times10^{27}$ s. Equilibrium would place 98\% of the neutral vacancies on class 4 at 300 K. After a rapid quench, vacancies that stay neutral instead keep a fraction near 78\%.

\textbf{Applied field.} The closest sites of different class are 2.51 \AA\ apart. At 2 MV/cm a point charge $2e$ changes its energy between them by at most 0.10 eV, reached if the hop lies along the field. At fixed charge this does not overturn the 0.7 eV splitting. Across the whole 10 nm film, however, the same field shifts the bands by 2 V. If the vacancies can exchange electrons with the electrodes, their charge, and with it the preferred site, may then differ between the two sides of the film.

\textbf{Charge in the film.} A uniform charge density $\rho=2en$ between two electrodes at equal potential obeys $\phi''=-\rho/\varepsilon$. With $\phi(0)=\phi(L)=0$ the solution is $\phi=\rho x(L-x)/(2\varepsilon)$, whose maximum is $\rho L^2/(8\varepsilon)$. For $L=10$ nm and relative permittivity 25 this is 5 mV at $2.8\times10^{17}$ cm$^{-3}$, which lowers the density of $+2e$ vacancies at the middle of the film by only about a tenth at 900 K. At $10^{20}$ cm$^{-3}$ it would be 1.8 V.

\section{Relation to real capacitors}

The thickness, anneal temperature, field and permittivity are roughly typical of hafnia memory capacitors. The value $\Delta\mu_{\mathrm O}=-5.0$ eV is strongly reducing, as might apply next to an oxygen-scavenging electrode. The resulting densities lie far below $10^{20}$ cm$^{-3}$, a rough figure for a very defective film. At that density two assumptions break. The typical spacing $n^{-1/3}$ is 2.15 nm, and two vacancies of charge $+2e$ at that distance repel by 0.11 eV, more than $kT$ at the anneal. The formal band bending of 1.8 V also far exceeds the 0.275 eV that separates the first case from the change of site preference. Positive charge lowers the bands relative to the Fermi level, so $E_F$ measured from the local valence edge rises and vacancies tend to become neutral. If the density stayed uniform, the bending would reach 0.275 V near $1.5\times10^{19}$ cm$^{-3}$. The density itself responds sooner. The weight of the $+2e$ state varies as $e^{-2e\phi/kT}$, so a bending of $kT/2e=0.039$ V, which a uniform density near $2\times10^{18}$ cm$^{-3}$ would produce, is enough to lower it by a factor of 2.7 at the middle of the film. The actual bending is smaller, because fewer charged vacancies then remain to cause it. Around and above this lower density, $E_F$ must be found self-consistently with the charge. Real films also contain grain boundaries, interfaces, dopants and other phases, each of which adds sites with energies of their own.

\section{Assessment}

Equation~(\ref{eq:claim}) can be kept as a definition of $G_{\mathrm{eff}}$ at stated $T$, $E_F$ and $\Delta\mu_{\mathrm O}$. It cannot be kept as a material constant obtained from one site or from an average. The argument should be revised to report $E_3^q$ and $E_4^q$ for each relevant charge, and to derive site fractions from Eq.~(\ref{eq:fractions}) at the temperature where the vacancies last equilibrated. The numerical output below lists the values for both Fermi levels.

\section*{Calculated quantities}
\begin{verbatim}
Cell edges a, b, c: 5.2, 5.0, 5.1 angstrom
Hf neighbours of the two O classes: 3, 4
Class 3: longest bond 2.17, next Hf 3.22 angstrom
Class 4: longest bond 2.24, next Hf 3.97 angstrom
Ionic potentials, classes 3 and 4: 22.615, 24.511 V
Site density in each class: 3.017e+22 cm^-3
Anneal temperature and kT: 900 K, 0.07756 eV
Oxygen chemical potential: -5.00 eV
Class 3 input energies q=0,1,2 at E_F=mu_O=0: 6.50, 2.70, -1.30 eV
Class 4 input energies q=0,1,2 at E_F=mu_O=0: 6.40, 3.00, -0.60 eV
--- Fermi level 3.60 eV ---
Class 3 energies q=0,1,2: 1.50, 1.30, 0.90 eV
Class 4 energies q=0,1,2: 1.40, 1.60, 1.60 eV
Site free energies G3, G4: 0.8991, 1.3841 eV
Vacancy densities n3, n4: 2.785e+17, 5.357e+14 cm^-3
Fractions f3, f4: 0.99808, 0.00192
Mean charges, classes 3 and 4: 1.988, 0.247 e
Most probable charges, classes 3 and 4: 2, 0 e
Effective G and Arrhenius slope H: 0.9527, 0.9058 eV
Density ratio to true, mean G / lowest G: 0.0875, 1.9962
--- Fermi level 4.50 eV ---
Class 3 energies q=0,1,2: 1.50, 2.20, 2.70 eV
Class 4 energies q=0,1,2: 1.40, 2.50, 3.40 eV
Site free energies G3, G4: 1.5000, 1.4000 eV
Vacancy densities n3, n4: 1.202e+14, 4.364e+14 cm^-3
Fractions f3, f4: 0.21600, 0.78400
Mean charges, classes 3 and 4: 0.000, 0.000 e
Most probable charges, classes 3 and 4: 0, 0 e
Effective G and Arrhenius slope H: 1.4349, 1.4216 eV
Density ratio to true, mean G / lowest G: 0.8230, 1.5680
--- Site preference and limits ---
Equal-population Fermi level at 900 K: 3.8753 eV
Lowest-energy crossing Fermi level: 3.8500 eV
Neutral class-4 fraction, formula / counted: 0.7840, 0.7840
Neutral class-4 equilibrium fraction at 300 K: 0.9795
Neutral class-4 fraction at 900 K, gap -/+ 0.1 eV: 0.500, 0.929
Energy shift from 1 k_B entropy difference at 900 K: 0.0776 eV
Nearest distance between O classes: 2.51 angstrom
Upper 2+ site shift at 2.0 MV/cm: 0.100 eV
Film thickness and relative permittivity: 10 nm, 25
At 2.79e+17 cm^-3: spacing 15.30 nm, 2+ repulsion 0.0151 eV, band bending 0.0051 V
At 1.00e+20 cm^-3: spacing 2.15 nm, 2+ repulsion 0.1069 eV, band bending 1.8095 V
Attempt rate and anneal time: 1e+13 s^-1, 60 s
2+ barrier 0.7 eV: 7.22e+10 anneal hops, 300 K wait 5.75e-02 s
neutral barrier 2.4 eV: 2.18e+01 anneal hops, 300 K wait 2.08e+27 s
\end{verbatim}
